Gate-controlled spin rotation in a Ge/Si core-shell hole wire: limits and scaling

Model and result

Take a single-mode wire along x with a gate field F > 0 along z. Hole energy E is counted upward from the subband edge without spin-orbit coupling, and E > 0. The Pauli matrices act on the two-state pseudospin of the lowest subband, called spin below. With direct Rashba coupling,

H = ħ²k²/(2m) + αkσy, α = κeF,

where e > 0 and κ is a constant area. Define kα = mα/ħ², k₀ = √(2mE)/ħ and q = √(k₀² + kα²). For σy = ±1, the right-moving states at energy E have

k± = q ∓ kα.

Both have velocity ħq/m. Over a length L their phases differ by

θ = (k₋ − k₊)L = 2mαL/ħ² = 2mκeFL/ħ².

The channel therefore acts on spin as exp(iqL) exp(−iσyθ/2), a rotation by θ about y. Let the source inject spin +x and the drain collect spin +x, with no reflection and with the rejected spin absorbed. Since σy has zero mean in the state +x, the amplitude is exp(iqL) cos(θ/2), and

T = cos²(θ/2).

Dimensional analysis

The quantities m, α, L, E and ħ form two independent dimensionless groups: kαL and E/Eα, with Eα = mα²/(2ħ²). The dispersion fixes θ = 2kαL, so the second group drops out.

Energy regimes

- E ≫ Eα: q ≈ k₀ + kα²/(2k₀).
- E ≪ Eα: q ≈ kα + k₀²/(2kα).

The crossover is at E = Eα, where k₀ = kα. Both corrections shift k₊ and k₋ equally and cancel in θ. Averaging T over any distribution of positive energies, thermal ones included, leaves it unchanged.

Small and large angles

Length, field, mass and κ each enter θ linearly, so lowering any one of them leads to the same limit:

T ≈ 1 − θ²/4 + θ⁴/48 for θ ≪ 1.

T falls to 1/2 at θ = π/2. Near the first zero, with θ = π + δ, T ≈ δ²/4 − δ⁴/48.

For large angles, consider an array of wires whose α has a Gaussian spread with relative standard deviation s. Averaging cos θ over it gives

⟨T⟩ = ½[1 + exp(−s²θ²/2) cos θ],

with θ taken at the mean α. For sθ ≪ 1 the correction to T is −(s²θ²/4) cos θ. For sθ ≫ 1, ⟨T⟩ tends to 1/2. The crossover is at θ = 1/s.

Numbers for a model wire

Assumed parameters are m = 0.05 mₑ, κ = 1 nm² and s = 0.05. The operating conditions are F = 0.01 V/nm, L = 200 nm and E = 5 meV. Then:

- α = 10.0 meV nm
- Eα = 0.0328 meV, so E lies in the upper energy regime
- θ = 2.62 rad
- T = 0.0653 for one wire at the mean α
- ⟨T⟩ = 0.0691 for the array

At one tenth of the field, the loss 1 − T is 0.0171, against 0.0172 from θ²/4.

Crossovers when one parameter varies and the others stay fixed:

- Length: T = 1/2 at 120 nm; sθ = 1 at 1520 nm
- Field: T = 1/2 at 0.00598 V/nm; sθ = 1 at 0.0762 V/nm
- Mass: T = 1/2 at 0.0299 mₑ; sθ = 1 at 0.381 mₑ

The first zero of T needs L = 239 nm at the stated field. Since θ depends on the product FL, halving the channel length doubles the field needed for that zero.